# Opening the silica gap does not correct the valence offset

Ultraviolet light passes through a thin gate electrode and a silica film and is absorbed in the silicon beneath. If an electron from the top of the silicon valence band gains enough energy to enter the silica conduction band, a field in the oxide carries it away as current. The photon energy at which this current sets in is the internal photoemission threshold. It joins a filled edge of one material to an empty edge of the other, so predicting it requires both the oxide gap and the alignment of the two band structures.

A semilocal density-functional calculation of the interface supplies an alignment, but its gaps are too small. The tempting remedy is to raise the silica conduction states rigidly until the gap is right, and to keep the valence bands as calculated. The case for it is reasonable. The valence offset concerns filled states, filled states make the ground-state density, and semilocal functionals often describe that density well. The missing gap then looks like a defect of the empty states alone.

The weak link is the step from a good density to good valence energies. The density fixes the electrostatic potential. It does not make each Kohn–Sham eigenvalue equal to an electron removal energy.

**What the semilocal offset contains**

Let $\varepsilon_v$ be a Kohn–Sham valence edge far from the interface, and $\bar V$ the average electrostatic potential energy of an electron in the same region. Count the valence offset $\Delta_v$ as positive when the silicon edge is the higher one. Adding and subtracting the averages gives

$$\Delta_v^{KS}=(\varepsilon_v-\bar V)_{Si}-(\varepsilon_v-\bar V)_{ox}+(\bar V_{Si}-\bar V_{ox}).$$

The first two brackets are bulk properties. The last is the lineup, which includes the interface dipole and is fixed by the charge density.

A removal energy obeys a quasiparticle equation, in which a self-energy $\Sigma(E)$ replaces the exchange-correlation potential $v_{xc}$. With $h$ for the kinetic and electrostatic terms, the two equations are

$$[h+\Sigma(E)]\phi=E\phi,\qquad [h+v_{xc}]\psi=\varepsilon\psi .$$

Assume that the density, and hence $h$, is the same in both, that $\phi\approx\psi$, and that the non-Hermitian part of $\Sigma$, which describes lifetime, can be dropped at the edge. Projecting both equations on $\psi$ and subtracting gives

$$\delta\equiv E-\varepsilon=\langle\psi|\Sigma(E)-v_{xc}|\psi\rangle .$$

Each edge has its own matrix element. Since the lineup is held fixed, the corrected edges are $\varepsilon_v+\delta_v$, and

$$\Delta_v^{QP}=\Delta_v^{KS}+\delta_v^{Si}-\delta_v^{ox}.$$

The semilocal offset therefore survives if the two valence shifts are equal, whatever their common size. It changes if they differ.

**What the scissor does**

Let $H$ be the Kohn–Sham Hamiltonian of the whole junction, with a gap between filled and empty states. Let $P_v$ and $P_c=1-P_v$ project on those two sets. Raising the empty states means

$$H'=H+P_cWP_c,\qquad W\ge 0 .$$

To open only the silica gap, take $W$ equal to the gap opening inside the oxide and zero in silicon. For every filled state $\psi_i$ we have $P_c\psi_i=0$, so

$$H'\psi_i=H\psi_i=\varepsilon_i\psi_i .$$

For any normalized state $\chi$ in the empty space, $P_c\chi=\chi$, and therefore

$$\langle\chi|H'|\chi\rangle=\langle\chi|H|\chi\rangle+\langle\chi|W|\chi\rangle\ge\langle\chi|H|\chi\rangle .$$

No empty state drops below the filled ones. The same states remain filled, with the same energies and the same density, so the density-dependent potentials and the lineup are also unchanged. Within this construction the valence offset is exactly the semilocal one, however large the opening.

Separate valence corrections require a second term:

$$H''=H+P_vAP_v+P_cBP_c .$$

Here $A$ equals $\delta_v^{Si}$ in silicon and $\delta_v^{ox}$ in the oxide, and $B$ holds the conduction shifts $\delta_c$ in the same way. Take a wave packet $\phi$ made of valence-edge states deep in silicon. Then $P_v\phi=\phi$ and, apart from small tails, $A\phi=\delta_v^{Si}\phi$. The added term gives $P_vAP_v\phi\approx\delta_v^{Si}\phi$, so the edge moves by its own shift. The same argument holds in the oxide.

The density still does not change. $H''$ does not couple filled to empty states, so provided the gap stays open, the new filled states are combinations $\psi'_j=\sum_iU_{ij}\psi_i$ with $U$ unitary. Their density is

$$\sum_j|\psi'_j|^2=\sum_{ik}\Big(\sum_jU_{ij}U^*_{kj}\Big)\psi_i\psi_k^*=\sum_i|\psi_i|^2 ,$$

because the bracket is one for $i=k$ and zero otherwise. A correct density is thus compatible with different valence offsets, which is where the argument for the scissor breaks down.

**Why the gap cannot supply the missing shifts**

In each material the gap opening is $\Delta E_g=\delta_c-\delta_v$: one number for two unknowns. Take semilocal gaps of 0.6 eV for silicon and 6.0 eV for silica, and an offset of 2.7 eV. Let the correct gaps be 1.1 and 8.9 eV, so that the openings are 0.5 and 2.9 eV.

Suppose it is known only that valence edges move down or stay, and conduction edges move up or stay. Then $\delta_v^{Si}$ lies between −0.5 and 0 eV, and $\delta_v^{ox}$ between −2.9 and 0 eV. The offset can lie anywhere from $2.7-0.5=2.2$ eV to $2.7+2.9=5.6$ eV. Perfect knowledge of both gaps leaves a window of 3.4 eV. The scissor selects one point in it, $\delta_v^{Si}=\delta_v^{ox}=0$, without evidence from the gaps.

**The photoemission threshold**

The threshold runs from the silicon valence edge to the oxide conduction edge. The latter lies $E_g^{ox}$ above the oxide valence edge, which is itself $\Delta_v$ below that of silicon. Hence

$$\Phi=E_g^{ox}-\Delta_v,\qquad \Delta_c=\Phi-E_g^{Si},$$

where $\Delta_c$ is the barrier seen by an electron at the silicon conduction edge. With the gaps held fixed, an error in the valence offset enters both quantities in full, with opposite sign.

For the separate shifts, choose valence values of −0.4 eV in silicon and −2.1 eV in silica, with conduction values of +0.1 and +0.8 eV. These reproduce the openings: $0.1+0.4=0.5$ eV and $0.8+2.1=2.9$ eV. The offset becomes

$$\Delta_v^{QP}=2.7-0.4+2.1=4.4\ \text{eV}.$$

The threshold is $8.9-4.4=4.5$ eV and the barrier is $4.5-1.1=3.4$ eV. Conduction scissors in both materials, with the same final gaps, give a threshold of $8.9-2.7=6.2$ eV and a barrier of $6.2-1.1=5.1$ eV. From $\lambda=hc/\Phi$, the thresholds correspond to about 275 nm and 200 nm.

A junction model shows the operators producing these numbers. It is a closed ring of 802 sites, half silicon-like and half oxide-like, with alternating anions and cations and a hopping energy $t=1$ eV. For site energies $a$ and $c$, each infinite material has bands

$$E_\pm(k)=\frac{a+c}{2}\pm\sqrt{\Big(\frac{c-a}{2}\Big)^2+4t^2\cos^2\frac{k}{2}} .$$

The cosine vanishes at $k=\pi$, so the band edges equal the site energies. These are 0 and 0.6 eV in silicon, and −2.7 and 3.3 eV in the oxide. Matrix diagonalization of the whole ring, with edges read from states concentrated deep in each half, gives in eV:

| Correction | $\Delta_v$ | $\Delta_c$ | $\Phi$ |
|---|---:|---:|---:|
| None | 2.7 | 2.7 | 3.3 |
| Scissor, oxide only | 2.7 | 5.6 | 6.2 |
| Scissors, both sides | 2.7 | 5.1 | 6.2 |
| Equal valence shifts | 2.7 | 5.1 | 6.2 |
| Separate valence shifts | 4.4 | 3.4 | 4.5 |

In the fourth row both valence edges move by −2.1 eV and the final gaps are again 1.1 and 8.9 eV. Even a large valence correction leaves the offset alone when it is common to both sides.

In this example the uncorrected barrier, 2.7 eV, is closer to 3.4 eV than the scissored value of 5.1 eV is. The separate conduction shifts raise the barrier by only $0.8-0.1=0.7$ eV, whereas the scissors raise it by $2.9-0.5=2.4$ eV. Repairing the gaps has made the barrier worse.

The projectors matter. If the oxide cation sites are instead raised by an ordinary local potential of 2.9 eV, filled and empty states mix. The density then changes by 0.022 electrons per site and spin deep in the oxide and by up to 0.038 at the interface, with the other site energies held fixed. In a self-consistent calculation such a change would alter the potential, so this operation is not a scissor.

**Are unequal shifts plausible?**

Two molecules give a limited indication. For each, the highest filled PBE orbital energy can be compared with minus the ionization energy, taken as the PBE total-energy difference between cation and neutral molecule at fixed, idealized geometry in the def2-SVP basis. Disilane, which contains a Si–Si bond, gives $-10.39+7.26=-3.13$ eV. Water, with its oxygen lone pair, gives $-12.37+6.21=-6.16$ eV. The water values are not converged in this small basis: in the larger def2-TZVPD basis, which includes diffuse functions, the orbital energy is about 1.0 eV lower and the difference shrinks by 0.6 eV, to about −5.6 eV. The disilane values move much less: in the def2-TZVP basis the difference is about −3.08 eV, a change of 0.05 eV, so its last digit is not converged.

The orbital errors are plainly unequal. The comparison does not single out oxygen as the cause, because the molecules also differ in size and in how far the orbital spreads. Hydrogen sulfide, shaped like water but without oxygen, already gives about −4.4 eV in def2-SVP. Nor does water show how an oxygen bridging two silicon atoms behaves. These numbers are not estimates for the solids, whose edge states are extended and screened. The shifts needed at an interface must come from quasiparticle calculations of both materials, with the edges of each, before and after correction, referred to that material's own average electrostatic potential.

**Real interfaces**

The parameters were chosen to resemble Si/SiO2, where the silica gap is roughly 9 eV, the electron barrier roughly 3 eV and the photoemission threshold a little above 4 eV. The resemblance of the 4.5 eV result is therefore not a prediction. The ring's silicon valence band is only about 1.7 eV wide, far narrower than the real one. At a real junction the oxide valence edge overlaps silicon states in energy, and is best located through bulk calculations and the lineup.

A field $F=1$ MV/cm in the oxide also lowers the threshold. At distance $x$ from the silicon, the image force and the field add the energy

$$U(x)=-\frac{fe^2}{16\pi\epsilon_0\epsilon_\infty x}-eFx,\qquad f=\frac{\epsilon_{Si}-\epsilon_\infty}{\epsilon_{Si}+\epsilon_\infty}.$$

Here $\epsilon_\infty$ is the optical relative permittivity of the oxide and $\epsilon_{Si}$ the relative permittivity of silicon. At the maximum the two terms are equal, so the lowering is $e\sqrt{feF/(4\pi\epsilon_0\epsilon_\infty)}$. For $\epsilon_\infty=2.1$ and $\epsilon_{Si}=11.7$ this is 0.22 eV, with the maximum at 1.1 nm. It applies equally to both predictions and leaves their 1.7 eV difference intact.

Two other errors bear on the offset itself. A charge transfer of 0.01 electron over 0.1 nm, per interface area of (0.384 nm)$^2$, changes the lineup by $e^2\eta d/(\epsilon_0S)=0.12$ eV before screening, where $\eta$ is the number of electrons transferred, $d$ the distance and $S$ the area. This is the assumption of a correct density failing, and no quasiparticle shift at fixed density repairs it. An assumed uncertainty of 0.3 eV in each valence shift can add up to 0.6 eV. Both are smaller than 1.7 eV here, but in a pair of materials whose valence shifts nearly coincide they could exceed the correction. There the semilocal offset may serve, because the shifts have been found to cancel and not because the gap has been opened.
